\textbf{Student.} A copper contact on p-type Cu$_2$O presents a barrier to holes. Surely its height alone fixes the current. Why should its shape matter?

\textbf{Lecturer.} Because in diffusion theory a hole drifts and diffuses through the whole barrier, and every stretch resists. Three sites show it. Put the metal at $x=0$ and the edge of the depletion layer at $x=W$. Let $q>0$ be the elementary charge, $E_{F,m}$ and $E_{F,s}$ the Fermi levels of metal and oxide bulk, and $V=(E_{F,m}-E_{F,s})/q$. Forward bias, $V>0$, makes the oxide positive. Count $J$ positive towards the metal, and measure the hole energy at the valence band edge $E_v$ in units of $kT$:
\begin{equation}
u(x)=\frac{E_{F,m}-E_v(x)}{kT}.
\end{equation}

\textbf{Student.} And the premises?

\textbf{Lecturer.} Steady state, nondegenerate holes, no generation or recombination in the layer, constant mobility $\mu$ and $D=\mu kT/q$. The acceptors have uniform density $N$ and are fully ionised, the holes' own charge in the layer is left out, and $V<V_{bi}$. The barrier $\phi_B$ does not depend on $V$.

With $N_v$ the effective density of states and $\phi_p=(kT/q)\ln(N_v/N)$, the ends are
\begin{equation}
u(0)=\frac{q\phi_B}{kT},\qquad u(W)=\frac{q(\phi_p+V)}{kT}.
\end{equation}
Their difference is $a=q(V_{bi}-V)/kT$, where $V_{bi}=\phi_B-\phi_p$. Poisson's equation, with permittivity $\varepsilon$, gives
\begin{equation}
u(x)=u(W)+a\left(1-\frac{x}{W}\right)^2,\qquad W=\sqrt{\frac{2\varepsilon(V_{bi}-V)}{qN}}.
\end{equation}
Place sites 0, 1 and 2 at $0$, $W/2$ and $W$, a distance $d=W/2$ apart. Then $u_0=u_2+a$ and $u_1=u_2+a/4$.

\textbf{Student.} What are the hole densities there?

\textbf{Lecturer.} The metal pins $p_0=N_v e^{-u_0}$, its equilibrium value, at every $V$. The bulk holds $p_2=N$. The one unknown is $p_1$. For the flux from site $i$ to site $i-1$, with $\delta_i=u_{i-1}-u_i$, take
\begin{equation}
F_i=\frac{D}{d}\left[B(\delta_i)\,p_i-B(-\delta_i)\,p_{i-1}\right],\qquad B(y)=\frac{y}{e^y-1}.
\end{equation}

\textbf{Student.} That $B$ looks rigged.

\textbf{Lecturer.} It is chosen for two properties. First, $B(-\delta)=e^{\delta}B(\delta)$, so the flux vanishes when $p\propto e^{-u}$. Second, written with $P_i=p_ie^{u_i}$, the flux obeys an Ohm's law:
\begin{equation}
F_i=\frac{P_i-P_{i-1}}{r_i},\qquad r_i=\frac{d}{D}\,\frac{e^{u_{i-1}}-e^{u_i}}{u_{i-1}-u_i}.
\end{equation}
This $r_i$ equals $D^{-1}\int e^{u}\,dx$ over the link when $u$ runs straight from one site to the next.

\textbf{Student.} So solve for $p_1$.

\textbf{Lecturer.} The boundary values are $P_0=N_v$ and $P_2=N_ve^{qV/kT}$. Setting $F_1=F_2$ gives
\begin{equation}
P_1=\frac{r_2P_0+r_1P_2}{r_1+r_2},\qquad J=\frac{qN_v\left(e^{qV/kT}-1\right)}{r_1+r_2}.
\end{equation}
Now insert the energies, and define the field at the metal by $E_{max}=2(V_{bi}-V)/W=\sqrt{2qN(V_{bi}-V)/\varepsilon}$. The three-site current becomes
\begin{equation}
J_3=\frac34\,\frac{q\mu N_vE_{max}\,e^{-q\phi_B/kT}\left(e^{qV/kT}-1\right)}{1+2e^{-3a/4}-3e^{-a}}.
\end{equation}

\textbf{Student.} Give me numbers, or I won't believe the shape matters.

\textbf{Lecturer.} Take $T=$ 300 K and $V=$ 0.1 V. The compiled static dielectric constant of Cu$_2$O is 7.5 (Kavoulakis 1997, temperature not stated). The rest are assumed parameters of a model diode: $\phi_B=$ 0.7 V, $N=$ 10¹⁵ cm$^{-3}$, $N_v=$ 10¹⁹ cm$^{-3}$ and $\mu=$ 100 cm$^2$\,V$^{-1}$\,s$^{-1}$. They give:

\begin{center}
\begin{tabular}{ll}
$V_{bi}$ & 0.462 V\\
$a$ & 14.0\\
$W$ & 548 nm\\
$E_{max}$ & 13.2 kV\,cm$^{-1}$\\
$r_1/r_2$ & 1.25 × 10⁴\\
$J_3$ & 1.29 A\,m$^{-2}$
\end{tabular}
\end{center}

The link at the metal carries nearly all the resistance. Its slope, and not $\phi_B$ alone, sets the current.

\textbf{Student.} You picked three sites, though. What does the general theory say?

\textbf{Lecturer.} The same thing, with the sum of link resistances turned into an integral. The continuum hole flux towards the metal is
\begin{equation}
\frac{J}{q}=D\left(\frac{dp}{dx}+p\frac{du}{dx}\right)=De^{-u}\frac{d}{dx}\left(pe^{u}\right).
\end{equation}
Since $J$ is constant, multiply by $e^{u}$ and integrate from $0$ to $W$ with the same end values:
\begin{equation}
J=\frac{qDN_v\left(e^{qV/kT}-1\right)}{\int_0^W e^{u(x)}\,dx}.
\end{equation}
For a barrier made of two straight pieces through our sites, this is exactly $J_3$.

\textbf{Student.} But the depletion barrier is a parabola.

\textbf{Lecturer.} Then the integral contains the Dawson function $\mathcal D(z)=e^{-z^2}\int_0^z e^{t^2}dt$:
\begin{equation}
\int_0^W e^{u}\,dx=We^{u_0}\,\frac{\mathcal D(\sqrt a)}{\sqrt a},
\end{equation}
and the current is
\begin{equation}
J_{par}=\frac{q\mu N_vE_{max}\,e^{-q\phi_B/kT}\left(e^{qV/kT}-1\right)}{2\sqrt a\,\mathcal D(\sqrt a)}.
\end{equation}

\textbf{Student.} Where does the familiar $J_0$ come from?

\textbf{Lecturer.} From large $a$. Substituting $t=\sqrt a\,[1-w/(2a)]$ gives
\begin{equation}
2\sqrt a\,\mathcal D(\sqrt a)=\int_0^{2a}e^{-w+w^2/(4a)}\,dw .
\end{equation}
On this range the integrand is at most $e^{-w/2}$, so dominated convergence sends the integral to $\int_0^\infty e^{-w}dw=1$. Hence, for $V_{bi}-V\gg kT/q$,
\begin{equation}
J\simeq J_0\left(e^{qV/kT}-1\right),\qquad J_0=q\mu N_vE_{max}\,e^{-q\phi_B/kT}.
\end{equation}

\textbf{Student.} Your three sites give three quarters of that. So the small model is wrong?

\textbf{Lecturer.} It is the exact answer for its own barrier. Its first link has slope $3a/(2W)$, while the parabola starts with slope $2a/W$; the ratio is the three quarters. At our bias the parabola carries 1.66 A\,m$^{-2}$ and the large-$a$ formula gives 1.73 A\,m$^{-2}$. The ratio $J_3/J_{par}$ is 0.780.

\textbf{Student.} Could I have known that $J_3$ would be the smaller one?

\textbf{Lecturer.} Yes. The parabola is convex, so its chords lie above it and the integral of $e^u$ grows. With $M$ equal links the gap is at most $a/(4M^2)$, and therefore
\begin{equation}
e^{-a/(4M^2)}J_{par}\le J_M\le J_{par}.
\end{equation}
Ten links give $J_{10}/J_{par}=$ 0.979, and $M\to\infty$ at fixed $a$ gives the parabola's current.

\textbf{Student.} Then $J_0$ is the saturation current in reverse?

\textbf{Lecturer.} It multiplies the bracket, but it is no constant: through $E_{max}$ it grows as $\sqrt{V_{bi}-V}$. Compare the bias $V>0$ with $-V$, at large $a$ for both. The factor three quarters cancels, and three sites and parabola rectify alike:
\begin{equation}
\frac{J(V)}{|J(-V)|}\simeq e^{qV/kT}\sqrt{\frac{V_{bi}-V}{V_{bi}+V}}.
\end{equation}
For our diode the three-site currents at plus and minus 0.1 V have the ratio 38.4. The exponential alone would give 47.9; the stronger field in reverse accounts for the difference.